\section*{Question}

A steam plant is modelled as an endoreversible engine in steady flow between a hot reservoir at $T_h=840$~K and a cold reservoir at $T_c=300$~K. Heat passes between each reservoir and the working fluid through a contact of constant conductance, $K_h$ on the hot side and $K_c$ on the cold side.

\begin{itemize}
\item[(a)] Derive the maximum power and the efficiency at maximum power by using the ratio of the fluid temperatures as the variable. [8 marks]
\item[(b)] Derive the same two results without differentiation, by bounding the power from above. [8 marks]
\item[(c)] State what each route assumes. [5 marks]
\item[(d)] Evaluate the results for the plant, with assumed conductances $K_h=6$~kW/K and $K_c=9$~kW/K. [4 marks]
\end{itemize}

\section*{Model and conventions}

All temperatures are absolute, with $T_h>T_c>0$, and both conductances are positive. The fluid takes in heat at the single temperature $T_1$ and gives off heat at the single temperature $T_2$. The heat rate $\dot Q_h$ is counted positive into the fluid, the heat rate $\dot Q_c$ is counted positive out of the fluid, and the power $P$ is counted positive when delivered to the surroundings. The efficiency is $\eta=P/\dot Q_h$.

Newtonian heat transfer means that each rate is proportional to the temperature difference across its contact:
\begin{equation}
\dot Q_h=K_h(T_h-T_1),\qquad \dot Q_c=K_c(T_2-T_c).
\label{newton}
\end{equation}
In steady flow the energy of the fluid inside the engine is constant, so the first law gives
\begin{equation}
P=\dot Q_h-\dot Q_c .
\label{first}
\end{equation}
The entropy of that fluid is constant too. Endoreversible means that no entropy is produced inside the engine, so the entropy that enters at $T_1$ equals the entropy that leaves at $T_2$:
\begin{equation}
\frac{\dot Q_h}{T_1}=\frac{\dot Q_c}{T_2}.
\label{second}
\end{equation}
Entropy is produced in the two contacts, where heat crosses a finite temperature difference.

The four equations contained in (\ref{newton})--(\ref{second}) connect the five unknowns $T_1$, $T_2$, $\dot Q_h$, $\dot Q_c$ and $P$. One degree of freedom is left, and the power is maximised over it.

\section*{(a) First derivation: the temperature ratio as variable}

\textbf{Step 1. Efficiency.} Let $\tau=T_2/T_1$. Equation (\ref{second}) gives $\dot Q_c=\tau\dot Q_h$, and with (\ref{first})
\begin{equation}
P=(1-\tau)\,\dot Q_h,\qquad \eta=1-\tau .
\label{etatau}
\end{equation}

\textbf{Step 2. Heat input.} Solving (\ref{newton}) for the fluid temperatures gives
\begin{equation}
T_1=T_h-\frac{\dot Q_h}{K_h},\qquad T_2=T_c+\frac{\tau\dot Q_h}{K_c}.
\label{fluidT}
\end{equation}
These are put into $T_2=\tau T_1$, and the result is divided by $\tau$:
\begin{equation}
\frac{T_c}{\tau}+\frac{\dot Q_h}{K_c}=T_h-\frac{\dot Q_h}{K_h}.
\end{equation}
Collecting the terms in $\dot Q_h$ yields
\begin{equation}
\dot Q_h=K\left(T_h-\frac{T_c}{\tau}\right),\qquad K=\frac{K_hK_c}{K_h+K_c}.
\label{heat}
\end{equation}
The constant $K$ is the conductance of the two contacts in series.

\textbf{Step 3. Power.} From (\ref{etatau}) and (\ref{heat}),
\begin{equation}
P(\tau)=K(1-\tau)\left(T_h-\frac{T_c}{\tau}\right)
=K\left(T_h+T_c-\tau T_h-\frac{T_c}{\tau}\right).
\label{power}
\end{equation}
The power vanishes at $\tau=1$, where the efficiency is zero, and at $\tau=T_c/T_h$, where the efficiency has the Carnot value $1-T_c/T_h$ and the heat input is zero. Between these two values both factors in (\ref{power}) are positive, and the device runs as an engine. Each $\tau$ in this interval belongs to a possible state, because (\ref{fluidT}) and (\ref{heat}) give a positive fluid temperature,
\begin{equation}
T_1=\frac{K_hT_h+K_cT_c/\tau}{K_h+K_c}.
\label{T1tau}
\end{equation}

\textbf{Step 4. Maximum.} The derivatives are
\begin{equation}
\frac{dP}{d\tau}=K\left(\frac{T_c}{\tau^2}-T_h\right),\qquad
\frac{d^2P}{d\tau^2}=-\frac{2KT_c}{\tau^3}<0 .
\label{deriv}
\end{equation}
The first derivative vanishes at $\tau^*=\sqrt{T_c/T_h}$. This value lies between $T_c/T_h$ and 1, since $0<T_c/T_h<1$. The second derivative is negative for every $\tau>0$, so the stationary point is the single maximum. With (\ref{etatau}),
\begin{equation}
\eta^*=1-\sqrt{\frac{T_c}{T_h}} .
\label{CA}
\end{equation}
At $\tau^*$ both $\tau T_h$ and $T_c/\tau$ equal $\sqrt{T_hT_c}$, so (\ref{power}) becomes
\begin{equation}
P_{\max}=K\left(T_h+T_c-2\sqrt{T_hT_c}\right)
=\frac{K_hK_c}{K_h+K_c}\left(\sqrt{T_h}-\sqrt{T_c}\right)^2 .
\label{Pmax}
\end{equation}
The conductances enter $P(\tau)$ through the common factor $K$. They set the height of the maximum and leave its position unchanged, which is why $\eta^*$ does not depend on them.

\section*{(b) Second derivation: an upper bound on the power}

This route starts again from (\ref{newton})--(\ref{second}) and keeps both fluid temperatures as variables.

\textbf{Step 1. Energy balance.} Inserting (\ref{newton}) into (\ref{first}) gives
\begin{equation}
P=K_hT_h+K_cT_c-\left(K_hT_1+K_cT_2\right).
\label{linear}
\end{equation}
The first two terms are fixed. Maximum power therefore means the smallest possible value of $K_hT_1+K_cT_2$.

\textbf{Step 2. Entropy balance.} Inserting (\ref{newton}) into (\ref{second}) gives
\begin{equation}
K_h\left(\frac{T_h}{T_1}-1\right)=K_c\left(1-\frac{T_c}{T_2}\right),
\end{equation}
which is rearranged to
\begin{equation}
\frac{K_hT_h}{T_1}+\frac{K_cT_c}{T_2}=K_h+K_c .
\label{constraint}
\end{equation}

\textbf{Step 3. Inequality.} Consider the two vectors
\begin{equation}
u=\left(\sqrt{K_hT_1},\,\sqrt{K_cT_2}\right),\qquad
v=\left(\sqrt{\frac{K_hT_h}{T_1}},\,\sqrt{\frac{K_cT_c}{T_2}}\right).
\end{equation}
The squared length of $u$ is the quantity to be minimised, the squared length of $v$ is fixed by (\ref{constraint}), and the scalar product $u\cdot v=K_h\sqrt{T_h}+K_c\sqrt{T_c}$ contains no fluid temperature. For vectors with two components, $|u|^2|v|^2-(u\cdot v)^2=(u_1v_2-u_2v_1)^2$. Here this identity reads
\begin{equation}
(K_h+K_c)(K_hT_1+K_cT_2)-\left(K_h\sqrt{T_h}+K_c\sqrt{T_c}\right)^2
=K_hK_c\left(\sqrt{\frac{T_1T_c}{T_2}}-\sqrt{\frac{T_2T_h}{T_1}}\right)^2 .
\label{lagrange}
\end{equation}
The right-hand side is a square times a positive factor, so it cannot be negative. This is the Cauchy--Schwarz inequality for $u$ and $v$, and it gives
\begin{equation}
K_hT_1+K_cT_2\ \ge\ \frac{\left(K_h\sqrt{T_h}+K_c\sqrt{T_c}\right)^2}{K_h+K_c}.
\label{CS}
\end{equation}

\textbf{Step 4. Bound on the power.} From (\ref{linear}) and (\ref{CS}),
\begin{equation}
P\ \le\ K_hT_h+K_cT_c-\frac{\left(K_h\sqrt{T_h}+K_c\sqrt{T_c}\right)^2}{K_h+K_c}.
\label{bound}
\end{equation}
Over the common denominator $K_h+K_c$, the terms $K_h^2T_h$ and $K_c^2T_c$ cancel. What remains in the numerator is $K_hK_c(T_h+T_c-2\sqrt{T_hT_c})$, so
\begin{equation}
P\ \le\ \frac{K_hK_c}{K_h+K_c}\left(\sqrt{T_h}-\sqrt{T_c}\right)^2 .
\label{bound2}
\end{equation}

\textbf{Step 5. The bound is reached.} Equality holds when the bracket on the right of (\ref{lagrange}) vanishes, that is, when $T_1T_c/T_2=T_2T_h/T_1$. Hence
\begin{equation}
\frac{T_2}{T_1}=\sqrt{\frac{T_c}{T_h}} .
\label{ratio}
\end{equation}
Write $T_1=m\sqrt{T_h}$ and $T_2=m\sqrt{T_c}$. The constraint (\ref{constraint}) then fixes the factor $m$:
\begin{equation}
m=\frac{K_h\sqrt{T_h}+K_c\sqrt{T_c}}{K_h+K_c}.
\label{m}
\end{equation}
This is a weighted mean of $\sqrt{T_h}$ and $\sqrt{T_c}$ with positive weights, so it lies between them. It follows that $T_c<T_2<T_1<T_h$: heat flows in the required directions at both contacts, and the state is that of an engine. The right-hand side of (\ref{bound2}) is therefore the maximum power.

\textbf{Step 6. Efficiency.} Equations (\ref{first}) and (\ref{second}) give $\eta=1-\dot Q_c/\dot Q_h=1-T_2/T_1$, and with (\ref{ratio})
\begin{equation}
\eta^*=1-\sqrt{\frac{T_c}{T_h}} .
\end{equation}
The conductances enter the fluid temperatures through the common factor $m$, which cancels from their ratio.

\section*{(c) What each route assumes}

\textbf{Shared premises.} Both routes use steady flow, reservoirs of fixed temperature, one fluid temperature at each contact, heat rates linear in the temperature difference with constant conductances, and no heat path that bypasses the engine. Both obtain the efficiency from an engine without internal entropy production.

\textbf{Route (a).} The entropy balance is used as an equality from the first step, because it turns the efficiency into $1-\tau$. The linear transfer laws are used to solve for $\dot Q_h$ at given $\tau$. The maximum is found by differentiation, with $K_h$, $K_c$, $T_h$ and $T_c$ held fixed while $\tau$ varies over the engine interval $T_c/T_h<\tau<1$.

\textbf{Route (b).} No derivative is taken, and the operating mode is not restricted in advance. The bound holds for all positive $T_1$ and $T_2$ that satisfy (\ref{constraint}). The linear transfer laws are used to make the power linear in the fluid temperatures and the constraint linear in their reciprocals.

The bound on the power also survives a weaker premise. Let the engine produce entropy internally at a rate $\dot\sigma\ge 0$, so that $\dot Q_c/T_2=\dot Q_h/T_1+\dot\sigma$. Then (\ref{constraint}) changes to
\begin{equation}
\frac{K_hT_h}{T_1}+\frac{K_cT_c}{T_2}=K_h+K_c-\dot\sigma .
\label{sigma}
\end{equation}
The left-hand side is positive, so $\dot\sigma<K_h+K_c$. The Cauchy--Schwarz step now has the smaller denominator $K_h+K_c-\dot\sigma$ in (\ref{CS}), which raises the lower limit on $K_hT_1+K_cT_2$ and lowers the upper limit on $P$. An internally irreversible engine with the same contacts and reservoirs thus delivers less than $P_{\max}$.

\section*{(d) The plant}

The efficiency follows from the reservoir temperatures alone:
\begin{equation}
\eta^*=1-\sqrt{\frac{300}{840}}=0.402,\qquad
1-\frac{T_c}{T_h}=0.643.
\end{equation}
The second number is the Carnot efficiency, which this engine approaches as its heat input goes to zero, by (\ref{etatau}) and (\ref{heat}).

The remaining values belong to the model with the assumed conductances. The series conductance is $K=3.60$~kW/K, and (\ref{Pmax}) gives
\begin{equation}
P_{\max}=490\ \mathrm{kW}.
\end{equation}
From (\ref{m}) the fluid temperatures are $T_1=637$~K and $T_2=381$~K. The contacts then carry $\dot Q_h=1217$~kW and $\dot Q_c=727$~kW, and their difference is $P_{\max}$, as the first law requires.

\textbf{Entropy check.} At maximum power (\ref{heat}) gives $\dot Q_h=K\sqrt{T_h}\,(\sqrt{T_h}-\sqrt{T_c})$, and $\dot Q_c=\tau^*\dot Q_h=K\sqrt{T_c}\,(\sqrt{T_h}-\sqrt{T_c})$. The reservoirs gain entropy at the total rate
\begin{equation}
\dot S=\frac{\dot Q_c}{T_c}-\frac{\dot Q_h}{T_h}=\frac{P_{\max}}{\sqrt{T_hT_c}}=0.975\ \mathrm{kW/K}.
\end{equation}
This rate is positive, in accord with the second law.

\textbf{Exchanged conductances.} With $K_h$ and $K_c$ interchanged, $K$ is unchanged, and so are $P_{\max}$ and $\eta^*$. The fluid temperatures rise to $705$~K and $421$~K, in the same ratio as before.

\textbf{Higher efficiency.} At $\eta=1/2$, with the original conductances, (\ref{power}) gives $P=432$~kW, which is $0.882$ of the maximum. The gain in efficiency over $\eta^*$ is paid for in power.